Finite-Volume Heat Flow in Copper-Oxide Stacks with Harmonic Face Conductivities

**1. Definitions and conventions**

A stack of copper and oxide layers lies between a hot top face and a heat sink. Depth x runs from the top face, x = 0, to the sink face, x = H. T is the temperature rise above the sink, so T(0) = θ0 and T(H) = 0. The flux F is counted positive towards the sink. The flow is steady, and each material has a constant, isotropic conductivity k. With q the heat made per unit volume,

F = −k dT/dx,  dF/dx = q. (1)

At a perfect interface T and F are continuous, while dT/dx jumps with k.

The grid divides the stack into cells i = 1…N of width h_i, numbered from the top. Each cell has one conductivity k_i and one source q_i, so material interfaces lie on cell faces; section 6 relaxes this. One unknown U_i belongs to each cell centre. Resistances are for unit area, in mm² K/W.

**2. The face conductance**

Integrating the second equation of (1) over cell i gives

F_(i+1/2) − F_(i−1/2) = q_i h_i. (2)

This balance contains no approximation. The numerical method enters when the face fluxes are expressed through the unknowns.

Take first q = 0. The flux is then uniform between centres i and j = i+1. Let T_f be the temperature at their common face. Integrating dT/dx = −F/k over each half-cell gives

T_i − T_f = F h_i/(2k_i),  T_f − T_j = F h_j/(2k_j).

Adding the two removes T_f:

F = (T_i − T_j)/r_ij,  r_ij = h_i/(2k_i) + h_j/(2k_j). (3)

Writing the same flux as k_f (T_i − T_j)/[(h_i + h_j)/2] defines the face conductivity

k_f = (h_i + h_j)/(h_i/k_i + h_j/k_j), (4)

a harmonic mean weighted by cell widths. On equal cells it is 2k_i k_j/(k_i + k_j). The less conductive half-cell controls it, as it controls two resistors in series.

At the outer faces the temperature is prescribed half a cell from the nearest centre. The boundary fluxes are therefore

F_top = 2k_1(θ0 − U_1)/h_1,  F_sink = 2k_N U_N/h_N. (5)

**3. Exactness on a coarse grid**

Without sources, (2) makes all face fluxes equal to one number F. Adding the drops across the top half-cell, all links and the last half-cell gives

θ0 = F [h_1/(2k_1) + Σ r_(i,i+1) + h_N/(2k_N)].

Each cell contributes its two halves to this sum, hence

θ0 = F Σ h_i/k_i = F R,  R = Σ d_m/k_m, (6)

where d_m and k_m are the thickness and conductivity of layer m. The second sum follows because the cells inside a layer add up to its thickness. The result θ0/R is the continuum flux, whatever the number of cells. The centre temperatures are also exact, since the drop from the top face to a centre is F times the true resistance between them.

A uniform source in each cell bends the temperature profile, so (3) needs a second look. Let s be the distance from the centre of a cell towards the sink, and F_R the flux at its right face. Inside the cell F(s) = F_R − q(h/2 − s), so

T_c − T_R = (1/k) ∫ F ds from 0 to h/2
= F_R h/(2k) − q h²/(8k).

At the left face, F(s) = F_L + q(s + h/2), and therefore

T_L − T_c = (1/k) ∫ F ds from −h/2 to 0
= F_L h/(2k) + q h²/(8k).

Define U = T_c + q h²/(8k). The two relations become

U − T_R = F_R h/(2k),  T_L − U = F_L h/(2k). (7)

These have the form used to derive (3) and (5), so the continuum fluxes and the values U satisfy every discrete equation. The solution of those equations is unique: the difference D of two solutions obeys the source-free equations with zero boundary values. Multiplying each balance by D_i and summing gives

Σ (D_i − D_j)²/r_ij + 2k_1D_1²/h_1 + 2k_N D_N²/h_N = 0,

so every D_i vanishes. The computed face fluxes are thus exact even with sources. The unknown itself is not the centre temperature; that is recovered by subtracting q h²/(8k). Read directly as a centre temperature, U has a second-order error.

An imperfect interface with contact resistance r_c adds a temperature jump r_c F. Adding this drop to the two half-cell drops replaces r_ij by r_ij + r_c, and the argument is otherwise unchanged.

**4. The error of the arithmetic mean**

Linear interpolation of conductivity from the two centres to the face gives

k_a = (k_i h_j + k_j h_i)/(h_i + h_j), (8)

which is the arithmetic mean on equal cells. Its link resistance is (h_i + h_j)²/[2(k_i h_j + k_j h_i)]. Let δ be the true link resistance minus this value. The true resistance is (h_i k_j + h_j k_i)/(2k_i k_j), so over a common denominator

δ = [(h_i k_j + h_j k_i)² − k_i k_j(h_i + h_j)²] / [2k_i k_j(k_i h_j + k_j h_i)].

When the squares are expanded, the terms 2h_i h_j k_i k_j cancel. The remaining numerator is

h_i²k_j² + h_j²k_i² − k_i k_j h_i² − k_i k_j h_j²
= (k_i − k_j)(h_j²k_i − h_i²k_j).

On equal cells of width h this gives

δ = h(k_i − k_j)²/[2k_i k_j(k_i + k_j)]. (9)

The arithmetic mean then loses resistance at every material interface, and the flux is too large. For k_i ≫ k_j, (9) tends to h/(2k_j): half an oxide cell has effectively disappeared. On unequal cells the sign can reverse. With k_i > k_j, this happens when h_j < h_i √(k_j/k_i), that is, when the oxide cell is much thinner than its copper neighbour.

With M copper-oxide interfaces on an equal grid, the total loss is Mδ. The flux is θ0/(R − Mδ), and its error relative to the exact flux is

ε = R/(R − Mδ) − 1 = Mδ/(R − Mδ). (10)

Since δ is proportional to h, ε is first order at small h. When oxide of total thickness d_ox dominates R and k_i ≫ k_j, the error at small h is about Mh/(2d_ox), so the cells must be much thinner than the oxide thickness per interface.

A smoothly varying conductivity is a different limit. Neighbouring cells then differ by k_i − k_j ≈ h|dk/dx| in magnitude, so (9) becomes δ ≈ h³(dk/dx)²/(4k³). Summing over about H/h links leaves a total of order h². The harmonic sum Σ h/k_i is the midpoint rule for ∫dx/k, whose error is also of order h². Both means are therefore second order for smooth k, and the harmonic one is no longer exact. It is the jump in k that lowers the arithmetic scheme to first order.

**5. A six-layer example**

From top to sink the layers are copper 800, oxide 600, copper 400, oxide 400, copper 200 and oxide 600 nm. Rough conductivities are 350 W/(m K) for copper and 1.4 W/(m K) for oxide, and θ0 = 5 K. The layer resistances add to

R = 0.00229 + 0.42857 + 0.00114 + 0.28571 + 0.00057 + 0.42857
= 1.14686 mm² K/W,

apart from rounding in the last digit. The exact flux is

F = 5 K/(1.14686×10⁻⁶ m² K/W)
= 4.36×10⁶ W/m² = 436 W/cm².

For an independent reference, (1) was integrated through the layers by a Runge-Kutta method, with the top flux adjusted until the sink temperature was zero. It gives 435.97 W/cm². The harmonic scheme with one cell per layer gives the same value, and its six centre temperatures agree with the reference to the four decimals printed. On that grid the interpolated conductivity (8) gives 2198 W/cm², about five times too much. Its last oxide centre is at 4.71 K instead of 0.93 K, because almost the whole drop has moved into the last half-cell, where no averaging takes place.

On an equal grid with h = 200 nm, a copper-oxide face has k_f = 2.79 W/(m K) by the harmonic mean and 175.7 W/(m K) by the arithmetic mean. The link resistances are 0.07171 and 0.00114 mm² K/W, so δ = 0.0706 mm² K/W. Five interfaces lose 0.353 mm² K/W, and (10) gives

ε = 0.353/(1.147 − 0.353) = 0.44.

The errors found by solving the arithmetic scheme are:

h = 200 nm: 44.4%
h = 100 nm: 18.2%
h = 50 nm: 8.3%
h = 25 nm: 4.0%
h = 10 nm: 1.6%
h = 5 nm: 0.8%

The first halving reduces the error by more than a factor of two because Mδ is not yet small beside R in the denominator of (10). Setting ε = 0.01 gives Mδ = 0.01R/1.01, hence h = 6.4 nm. The harmonic flux stays at 435.97 W/cm² on all these grids.

Let the middle copper layer now carry 1 MA/cm² with a rough resistivity of 2.2 µΩ cm. The heat made in it is Q = 88 W/cm². Let r be its resistance and R_b the resistance below it. The flux rises linearly by Q across the layer, so its mean there is F_top + Q/2, and

θ0 = F_top R + Q(r/2 + R_b).

With r/2 + R_b = 0.715 mm² K/W, this gives F_top = 436 − 88×0.715/1.147 = 381 W/cm² and F_sink = F_top + Q = 469 W/cm². The harmonic scheme at h = 200 nm reproduces both. The arithmetic scheme gives 574 and 662 W/cm². Their difference is still 88 W/cm²: energy conservation alone does not reveal a wrong face resistance.

**6. Interfaces inside cells**

If an interface falls inside a cell, the cell can be given the series average

k_i = h_i/∫dx/k, (11)

with the integral taken over the cell. Its resistance h_i/k_i is then correct, so (6) still gives the exact source-free flux. The centre value is a different matter. The scheme places U_i at half the cell's resistance, which in a mixed cell is generally not half its width.

Seven equal cells of 428.6 nm illustrate this. The flux remains 435.97 W/cm², but the largest centre-temperature error is 0.18 K. If each cell instead takes the conductivity found at its centre, the flux becomes 542 W/cm². Three of the seven centres lie in oxide, so the grid contains 3×428.6 = 1286 nm of oxide instead of 1600 nm. Harmonic faces cannot restore material that the sampling has removed.

**7. The solver in two and three dimensions**

On a rectangular grid, A_ij is the area shared by neighbours i and j, h is measured along the line joining their centres, and V_i is the cell volume. The algorithm is:

1. Assign k_i and q_i to every cell, with material boundaries on faces where possible.
2. For every pair of neighbours compute

g_ij = A_ij/[h_i/(2k_i) + h_j/(2k_j) + r_c],

with r_c = 0 except at an imperfect interface.

3. For each cell on a prescribed-temperature face compute g_b = 2k_i A/h_i. An insulated face has no boundary link.
4. Assemble one balance per cell, where T_b is θ0 or 0:

Σ_j g_ij(U_i − U_j) + g_b(U_i − T_b) = q_i V_i. (12)

Thus g_ij adds to the diagonal entries i and j, and −g_ij fills the entries (i,j) and (j,i). The boundary link adds g_b to the diagonal and g_b T_b to the right side.

5. Solve the sparse symmetric system. The heat flow through the hot face or the sink face is the sum of g_b(U_i − T_b) over that face alone, with the sign reversed at the hot face to count flow into the stack.

In a single column this is the method of section 2. It is also exact for source-free flow along side-by-side columns, each of one material, because equal temperatures at each depth leave no sideways flow. Around a via the flux varies over a face and changes direction near edges. One centre value per cell no longer fixes the face flux, and the one-dimensional proof fails.

Two bounds on the network remain useful. Without sources, the solution minimises Σ g(ΔU)² over all links, boundary links included, and the minimum equals θ0² times the total conductance. Cutting the sideways links removes non-negative terms and cannot raise the minimum; the columns then conduct separately. Forcing each horizontal plane of centres and faces to one temperature restricts the minimisation and cannot lower it; the planes then conduct in series. These two limits bracket the network conductance. Suppose that material boundaries lie on cell faces and that the hot and sink temperatures are each prescribed over a whole end face. Insulating the columns from each other or making every horizontal plane isothermal then gives the same two values in the continuum, so the exact conductance lies between them too. This does not carry over to a top face that is only partly heated. The discretisation error is then at most the gap between the limits, which may be wide.

**8. What a real wiring stack changes**

Layers of a few hundred nanometres and an oxide conductivity near 1.4 W/(m K) are in the range of on-chip wiring; porous dielectrics conduct less. A flux of 436 W/cm² down through the wiring is high for an ordinary single chip, where most heat is made in the silicon. Here it stands for an assumed hot spot in a tier stacked above, not for a measured device. Real stacks are not made of continuous, unconnected sheets. Of the changes sized here, copper vias joining the sheets have the largest effect. The model case has square vias 200 nm wide at a 2000 nm pitch in both directions, filling 1% of the area. They pass through the upper two oxides and leave the lowest intact. The flux rises by 62% on a grid of 100 nm sideways and 200 nm in depth, and by 66% when both spacings are halved. The grid error is not negligible: on still finer grids the rise settles near 69%. The flux on the finer of these two grids, 725 W/cm², lies between the network bounds 443 and 785 W/cm².

Sideways spreading is the next largest effect sized here. Let a long strip 100 µm wide be held at 5 K, with the top face insulated beyond it and the sink face at zero everywhere. Outside the strip take the trial temperature θ0 φ(x)g(y), where φ is the one-dimensional profile divided by θ0, y is the distance from the edge and g(0) = 1. Since dφ/dx = −1/(Rk), the integral ∫k(dφ/dx)²dx equals 1/R. The quantity to minimise, per unit length of edge and divided by θ0², is therefore

∫[B(dg/dy)² + g²/R]dy,  B = ∫kφ²dx.

The minimising function satisfies B d²g/dy² = g/R, so g = exp(−y/L) with L = √(BR). Each term integrates to L/(2R), and their sum is L/R. The strip itself contributes 1/R per unit width, so each edge acts as an added width L. Because the trial function is restricted, L = 19.9 µm is an upper estimate. The top copper alone gives about 17.9 µm. The two-dimensional solution gives 18.9 µm (refining the grid adds about 0.1 µm), which raises the heat from the strip by 18.9/50 = 38%. A one-dimensional model therefore needs a hot region much wider than 2L, not merely wider than the stack is thick.

The remaining changes are smaller. Replacing the lower two copper sheets by lines that fill half the area, 1000 nm wide at a 2000 nm pitch, lowers the flux by 11% on a grid of 50 nm sideways and 100 nm in depth, and by 10% on finer grids. Oxide 60 K warmer, with a rough increase of 0.1% per kelvin, raises it by 6%. A rough contact resistance of 0.01 mm² K/W at each of the five interfaces lowers it by 4%. Reducing the copper conductivity to 250 W/(m K) lowers it by 0.14%, since copper supplies little of the series resistance. That small figure is for unbroken sheets under a uniform hot face; with the half-filled lines it is nearly the same. With the vias present, however, the same reduction lowers the flux by about 8%, and at the edge of the hot strip it shortens the added width by about 16%. Each change was made alone, with the other settings held fixed, and the percentages need not add. The resistance of the silicon beyond the sink face is left out and has not been sized. Further digits for most of these values are in the numerical output.

Computed results

```
layers top to sink (nm): 800 600 400 400 200 600
k copper, k oxide (W/(m K)): 350, 1.4; total drop 5.0 K
layer resistances (mm2 K/W): 0.00229 0.42857 0.00114 0.28571 0.00057 0.42857
total resistance (mm2 K/W): 1.14686
exact flux by shooting (W/cm2): 435.97
face k harmonic, arithmetic (W/(m K)): 2.789, 175.7
link resistance at 200 nm, harmonic (mm2 K/W): 0.07171
link resistance at 200 nm, arithmetic (mm2 K/W): 0.00114
loss per interface at 200 nm (mm2 K/W): 0.07058
one cell per layer:
  flux harmonic, arithmetic (W/cm2): 435.97, 2197.54
  centre rises exact (K):      4.9950 4.0558 3.1191 2.4938 1.8697 0.9342
  centre rises harmonic (K):   4.9950 4.0558 3.1191 2.4938 1.8697 0.9342
  centre rises arithmetic (K): 4.9749 4.8729 4.8207 4.7707 4.7425 4.7090
h (nm), cells, harmonic, arithmetic (W/cm2), arithmetic error (%):
   200   15   435.97   629.74   44.44
   100   30   435.97   515.24   18.18
    50   60   435.97   472.31    8.33
    25  120   435.97   453.41    4.00
    10  300   435.97   442.79    1.56
     5  600   435.97   439.35    0.78
h for 1% arithmetic error (nm): 6.44
misaligned grid, 7 cells of (nm): 428.6
  flux, series-averaged cells (W/cm2): 435.97
  flux, centre-sampled cells (W/cm2): 541.56
  largest centre error, series-averaged (K): 0.177
Joule case: current density (MA/cm2): 1.0
  resistivity (microohm cm): 2.2
  heat made in layer (W/cm2): 88.00
  exact flux in, out (W/cm2): 381.08, 469.08
  harmonic flux in, out (W/cm2): 381.08, 469.08
  arithmetic flux in, out (W/cm2): 573.91, 661.91
neglected effects, flux and change from the 1D value:
  vias, coarse grid: 707.8 W/cm2, +62.4%
  vias, fine grid: 725.0 W/cm2, +66.3%
  via bounds (W/cm2): 443.1, 784.6
  half-density lines: 389.7 W/cm2, -10.6%
  line bounds (W/cm2): 376.8, 435.3
  strip half-width, added width (um): 50, 18.93
  fin estimates top copper, all (um): 17.92, 19.88
  strip heat above 1D value: +37.9%
  contact 0.01 mm2 K/W each: -4.18%
  oxide 60 K warmer, 0.1%/K: +5.98%
  copper k down to 250 W/(m K): -0.139%
```
